**Two-site dangling-bond Hubbard model: exact and mean-field energies**

For two electrons with bond coupling $t$ and net repulsion $U$, the exact singlet energy is $[U-\sqrt{U^2+16t^2}]/2$ and the triplet lies at zero. The restricted energy is $-2t+U/2$; the unrestricted energy equals it for $t\ge U/2$ and is $-2t^2/U$ below. The program builds the Hamiltonian from fermion operators, diagonalizes it, and asserts that the levels, spin and ionic weight agree with the derived formulas. It finds the mean-field energies by direct minimization over determinants and asserts the staggered moment $m$, the triplet content, the spin-projected energy and the orbital gap. It also asserts that the largest unrestricted error is $U/8$ at $t=\sqrt3U/4$, and that direct exchange $K$ lowers the singlet–triplet gap by $2K$. For $U=0.5$ eV and $t=0.05$ eV, the output shows a gap of 19.26 meV exactly, 10.00 meV in the unrestricted mean field and 19.23 meV after projection. The last lines estimate effects outside the model from rough silicon-like inputs. The exchange shifts give only a scale, because they use the overlap of the orbitals before orthogonalization. The lattice energy gains hold $U$ fixed and belong to a local minimum. The band-gap line compares only $2t$; with an intersite repulsion $V$ the mean-field orbital separation above the onset is $2t+V$, which reaches the band gap at a smaller $t$ than the one printed.

## Check in Python

```python
"""Two-site dangling-bond Hubbard model with two electrons.
H = -t*B + U*D: B = hopping operator between sites a and b, both spins,
D = number of doubly occupied sites, t = bond coupling, U = net repulsion.
Results under test:
  exact singlet  E = (U - sqrt(U^2 + 16 t^2))/2, triplet at 0
  restricted     E = -2t + U/2
  unrestricted   E = -2t^2/U for t < U/2, otherwise the restricted value
m = staggered spin polarization of the unrestricted determinant.
Energies in eV, lengths in nm. Silicon-like inputs are rough values.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize, minimize_scalar

# ---------- fermion operators; mode order: a-up, b-up, a-down, b-down ----------
lower = np.array([[0.0, 1.0], [0.0, 0.0]])
parity = np.diag([1.0, -1.0])


def annihilator(mode):
    matrix = np.eye(1)
    for k in range(4):
        factor = parity if k < mode else (lower if k == mode else np.eye(2))
        matrix = np.kron(matrix, factor)
    return matrix


c = [annihilator(k) for k in range(4)]
num = [op.T @ op for op in c]
N_full = sum(num)
two = np.where(np.abs(np.diag(N_full) - 2) < 1e-12)[0]


def restrict(op):
    return op[np.ix_(two, two)]


hop_up = c[0].T @ c[1] + c[1].T @ c[0]
hop_dn = c[2].T @ c[3] + c[3].T @ c[2]
B_full = hop_up + hop_dn
B = restrict(B_full)
D = restrict(num[0] @ num[2] + num[1] @ num[3])
n_a, n_b = num[0] + num[2], num[1] + num[3]


def spin_ops(pairs):
    plus = sum(c[u].T @ c[d] for u, d in pairs)
    z = sum(num[u] - num[d] for u, d in pairs) / 2
    return plus, z


Sp, Sz = spin_ops([(0, 2), (1, 3)])
S2 = restrict(Sp.T @ Sp + Sz @ Sz + Sz)
Spa, Sza = spin_ops([(0, 2)])
Spb, Szb = spin_ops([(1, 3)])
SaSb = restrict(Sza @ Szb + (Spa @ Spb.T + Spa.T @ Spb) / 2)
stagger = restrict(Sza - Szb)
singlet_projector = np.eye(6) - S2 / 2

vacuum = np.zeros(16)
vacuum[0] = 1.0
pair = np.array([[(c[i].T @ c[2 + j].T @ vacuum)[two] for j in range(2)]
                 for i in range(2)])


def hamiltonian(t, U):
    return -t * B + U * D


def determinant(angle_up, angle_dn, phase_up=0.0, phase_dn=0.0):
    up = np.array([np.cos(angle_up), np.exp(1j * phase_up) * np.sin(angle_up)])
    dn = np.array([np.cos(angle_dn), np.exp(1j * phase_dn) * np.sin(angle_dn)])
    return np.einsum('i,j,ijk->k', up, dn, pair)


def mean(op, state):
    return np.vdot(state, op @ state).real / np.vdot(state, state).real


def search_uhf(t, U):
    H = hamiltonian(t, U)
    starts = ([0.3, 1.2, 0.1, -0.1], [0.8, 0.7, 0.2, 0.1], [1.3, 0.4, -0.2, 0.1])
    runs = [minimize(lambda x: mean(H, determinant(*x)), s, method='BFGS',
                     options={'gtol': 1e-9}) for s in starts]
    best = min(runs, key=lambda r: r.fun)
    return best.fun, determinant(*best.x)


def search_rhf(t, U):
    H = hamiltonian(t, U)
    runs = [minimize(lambda x: mean(H, determinant(x[0], x[0], x[1], x[1])), s,
                     method='BFGS', options={'gtol': 1e-9})
            for s in ([0.5, 0.1], [1.1, -0.1])]
    best = min(runs, key=lambda r: r.fun)
    return best.fun, determinant(best.x[0], best.x[0], best.x[1], best.x[1])


# ---------- derived closed forms ----------
def e_exact(t, U):
    return (U - np.sqrt(U**2 + 16 * t**2)) / 2


def e_rhf(t, U):
    return -2 * t + U / 2


def e_uhf(t, U):
    return -2 * t**2 / U if t < U / 2 else e_rhf(t, U)


def moment(t, U):
    return np.sqrt(max(0.0, 1 - (2 * t / U)**2))


def e_projected(t, U):
    return e_uhf(t, U) / (1 - moment(t, U)**2 / 2)


def ionic_exact(t, U):
    return (1 - U / np.sqrt(U**2 + 16 * t**2)) / 2


U = 0.5
t_peak = np.sqrt(3) * U / 4
couplings = [1.0, 0.5, 0.25, t_peak, 0.1, 0.05, 0.02]

# ---------- energies, spin and ionic weight for every coupling ----------
for t in couplings:
    H = hamiltonian(t, U)
    levels, vectors = np.linalg.eigh(H)
    ground = vectors[:, 0]
    expected = sorted([e_exact(t, U), 0, 0, 0, U, U - e_exact(t, U)])
    assert np.allclose(levels, expected, atol=1e-12)
    assert abs(mean(S2, ground)) < 1e-10
    assert abs(mean(D, ground) - ionic_exact(t, U)) < 1e-10
    assert abs(mean(SaSb, ground) + 0.75 * (1 - ionic_exact(t, U))) < 1e-10
    assert abs(mean(stagger, ground)) < 1e-10

    energy_r, state_r = search_rhf(t, U)
    assert abs(energy_r - e_rhf(t, U)) < 1e-9
    assert abs(mean(D, state_r) - 0.5) < 1e-6

    energy_u, state_u = search_uhf(t, U)
    assert abs(energy_u - e_uhf(t, U)) < 1e-9
    # at the onset the energy is quartic in m, so m is located less sharply
    tol = 1e-3 if abs(t - U / 2) < 1e-9 else 1e-5
    m2 = moment(t, U)**2
    assert abs(mean(S2, state_u) - m2) < tol
    assert abs(mean(stagger, state_u)**2 - m2) < tol
    assert abs(mean(D, state_u) - (1 - m2) / 2) < tol
    part = singlet_projector @ state_u
    assert abs(1 - np.vdot(part, part).real - m2 / 2) < tol
    assert abs(mean(H, part) - e_projected(t, U)) < tol

    after = minimize_scalar(
        lambda x: mean(H, singlet_projector @ determinant(x, np.pi / 2 - x)),
        bounds=(0, np.pi / 4), method='bounded', options={'xatol': 1e-10})
    assert abs(after.fun - levels[0]) < 1e-8

# ---------- energy of a determinant with arbitrary site polarizations ----------
rng = np.random.default_rng(4)
for x, y in rng.uniform(0, np.pi / 2, (20, 2)):
    p, q = np.cos(2 * x), np.cos(2 * y)
    formula = -0.2 * (np.sqrt(1 - p*p) + np.sqrt(1 - q*q)) + U * (1 + p*q) / 2
    assert abs(mean(hamiltonian(0.2, U), determinant(x, y)) - formula) < 1e-12

# ---------- stability of the restricted solution ----------
for t in (0.15, 0.35):
    H = hamiltonian(t, U)
    small = 0.01
    x = np.arccos(small) / 2
    change = (mean(H, determinant(x, np.pi / 2 - x))
              - mean(H, determinant(np.pi / 4, np.pi / 4)))
    assert abs(change / small**2 - (t - U / 2)) < 1e-3

# ---------- self-consistent iteration: orbital gap ----------
for t in (0.1, 0.2, 0.5):
    n_up, n_dn = np.array([0.8, 0.2]), np.array([0.2, 0.8])
    for _ in range(400):
        e_up, v_up = np.linalg.eigh(np.diag(U * n_dn) - t * lower - t * lower.T)
        e_dn, v_dn = np.linalg.eigh(np.diag(U * n_up) - t * lower - t * lower.T)
        n_up, n_dn = v_up[:, 0]**2, v_dn[:, 0]**2
    assert abs((e_up[1] - e_up[0]) - max(U, 2 * t)) < 1e-9
    assert abs((n_up[0] - n_dn[0]) - moment(t, U)) < 1e-9

# ---------- curvature jump, error maximum, limits ----------
step = 0.01
for t, curvature in ((0.4 * U, -4 / U), (0.6 * U, 0.0)):
    e = [search_uhf(t + k * step, U)[0] for k in (-1, 0, 1)]
    assert abs((e[0] - 2 * e[1] + e[2]) / step**2 - curvature) < 1e-3


def uhf_error(t):
    return search_uhf(t, U)[0] - np.linalg.eigvalsh(hamiltonian(t, U))[0]


peak = minimize_scalar(lambda t: -uhf_error(t), bounds=(0.2 * U, 0.8 * U),
                       method='bounded', options={'xatol': 1e-6})
assert abs(peak.x - t_peak) < 1e-3 * U
assert abs(-peak.fun - U / 8) < 1e-8

grid = np.linspace(1.0, 0.001, 60)
rhf_errors = [search_rhf(t, U)[0] - np.linalg.eigvalsh(hamiltonian(t, U))[0]
              for t in grid]
assert np.all(np.diff(rhf_errors) > 0)
assert abs(rhf_errors[-1] - U / 2) < 0.01 * U

weak = 0.01 * U
exact_weak = np.linalg.eigvalsh(hamiltonian(weak, U))[0]
assert abs(search_uhf(weak, U)[0] / exact_weak - 0.5) < 1e-3
x = 0.03
theta = np.arcsin(2 * x) / 2
projected_state = singlet_projector @ determinant(theta, np.pi / 2 - theta)
H = hamiltonian(x * U, U)
residue = mean(H, projected_state) - np.linalg.eigvalsh(H)[0]
assert abs(residue / (64 * x**6 * U) - 1) < 0.03  # next order is 16 x^2

# ---------- further two-electron interactions ----------
density_hop = restrict(hop_up @ (num[2] + num[3]) + hop_dn @ (num[0] + num[1]))
repulsion = restrict(n_a @ n_b)
exchange = restrict((B_full @ B_full - N_full) / 2)
assert np.allclose(repulsion, np.eye(6) - D)
assert np.allclose(density_hop, B)
V, W, K, t = 0.13, 0.02, 0.004, 0.1
H = hamiltonian(t, U) + V * repulsion + W * density_hop + K * exchange
levels, vectors = np.linalg.eigh(H)
spins = np.array([mean(S2, vectors[:, k]) for k in range(6)])
gap = levels[spins > 1].min() - levels[spins < 1].min()
assert abs(gap - (-e_exact(t - W, U - V) - 2 * K)) < 1e-10

# ---------- example and size of neglected effects ----------
t_bond, d_bond, decay = 3.0, 0.235, 0.13
U_site, permittivity, overlap_bond = 0.7, 11.7, 0.65
band_gap, stiffness, offset, temperature = 1.12, 500.0, 0.1, 300.0
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9
kT = const.k * temperature / const.e


def separation(t):
    return d_bond + decay * np.log(t_bond / t)


print(f"Net repulsion U = {U:.3f} eV; UHF onset t = U/2 = {U/2:.3f} eV")
print(f"Rough coupling law: {t_bond:.1f} eV at {d_bond:.3f} nm, decay {decay:.2f} nm")
print("Energies in eV: t, d(nm), exact, RHF, UHF, projected UHF")
for t in couplings:
    print(f"{t:7.4f} {separation(t):6.3f} {e_exact(t, U):9.5f} {e_rhf(t, U):9.5f}"
          f" {e_uhf(t, U):9.5f} {e_projected(t, U):9.5f}")
print("t(eV), RHF error(eV), UHF error(eV), m, <S^2>UHF, ionic weight exact, UHF")
for t in couplings:
    m = moment(t, U)
    print(f"{t:7.4f} {e_rhf(t, U)-e_exact(t, U):8.5f}"
          f" {e_uhf(t, U)-e_exact(t, U):8.5f} {m:6.4f} {m*m:6.4f}"
          f" {ionic_exact(t, U):7.5f} {(1-m*m)/2:7.5f}")
print(f"Largest UHF error, by search: {-peak.fun:.5f} eV at t = {peak.x:.4f} eV")

t = 0.05
J = -e_exact(t, U)
print(f"At t = {t:.2f} eV: singlet-triplet gap exact {1e3*J:.2f} meV,"
      f" UHF {-1e3*e_uhf(t, U):.2f} meV, projected {-1e3*e_projected(t, U):.2f} meV")
print(f"Leading-order gap 4t^2/U = {4e3*t*t/U:.2f} meV")
triplet = 3 * np.exp(-J / kT) / (1 + 3 * np.exp(-J / kT))
print(f"kT at {temperature:.0f} K = {1e3*kT:.2f} meV; triplet population {triplet:.3f}")

print(f"Rough on-site repulsion {U_site:.2f} eV, relative permittivity {permittivity}")
for tt in (1.0, 0.25, 0.05, 0.02):
    V = coulomb / (permittivity * separation(tt))
    print(f"t = {tt:.2f} eV: V = {V:.3f} eV, net U = {U_site-V:.3f} eV,"
          f" gap {-1e3*e_exact(tt, U_site-V):.2f} meV"
          f" (fixed U: {-1e3*e_exact(tt, U):.2f} meV)")

overlap = overlap_bond * t / t_bond
K_screened = overlap**2 * U_site
K_bare = K_screened * permittivity
print(f"Overlap {overlap_bond:.2f} at bond length (rough), {overlap:.4f} at t = {t:.2f} eV")
print(f"Exchange shift 2K at t = {t:.2f} eV: screened {2e3*K_screened:.2f} meV,"
      f" unscreened {2e3*K_bare:.2f} meV")

H = hamiltonian(t, U) + offset / 2 * restrict(n_a - n_b)
J_offset = -np.linalg.eigvalsh(H)[0]
print(f"Site offset {offset:.2f} eV changes the gap at t = {t:.2f} eV"
      f" to {1e3*J_offset:.2f} meV")

print(f"Lattice pairing, rough stiffness {stiffness:.0f} eV/nm^2:")
for tt in (1.0, 0.25, 0.05):
    relaxed = minimize_scalar(
        lambda s: stiffness * s * s / 2 + e_exact(tt * np.exp(s / decay), U),
        bounds=(0, 0.15), method='bounded', options={'xatol': 1e-9})
    assert relaxed.x < 0.14 and relaxed.fun < e_exact(tt, U)
    print(f"t = {tt:.2f} eV: approach {relaxed.x:.5f} nm,"
          f" energy gain {1e3*(e_exact(tt, U)-relaxed.fun):.2f} meV")
print(f"Rough band gap {band_gap:.2f} eV: splitting 2t exceeds it"
      f" for t > {band_gap/2:.2f} eV")
print("ALL CHECKS PASSED")
```

It prints:

```
Net repulsion U = 0.500 eV; UHF onset t = U/2 = 0.250 eV
Rough coupling law: 3.0 eV at 0.235 nm, decay 0.13 nm
Energies in eV: t, d(nm), exact, RHF, UHF, projected UHF
 1.0000  0.378  -1.76556  -1.75000  -1.75000  -1.75000
 0.5000  0.468  -0.78078  -0.75000  -0.75000  -0.75000
 0.2500  0.558  -0.30902  -0.25000  -0.25000  -0.25000
 0.2165  0.577  -0.25000  -0.18301  -0.18750  -0.21429
 0.1000  0.677  -0.07016   0.05000  -0.04000  -0.06897
 0.0500  0.767  -0.01926   0.15000  -0.01000  -0.01923
 0.0200  0.886  -0.00318   0.21000  -0.00160  -0.00318
t(eV), RHF error(eV), UHF error(eV), m, <S^2>UHF, ionic weight exact, UHF
 1.0000  0.01556  0.01556 0.0000 0.0000 0.43798 0.50000
 0.5000  0.03078  0.03078 0.0000 0.0000 0.37873 0.50000
 0.2500  0.05902  0.05902 0.0000 0.0000 0.27639 0.50000
 0.2165  0.06699  0.06250 0.5000 0.2500 0.25000 0.37500
 0.1000  0.12016  0.03016 0.9165 0.8400 0.10957 0.08000
 0.0500  0.16926  0.00926 0.9798 0.9600 0.03576 0.02000
 0.0200  0.21318  0.00158 0.9968 0.9936 0.00628 0.00320
Largest UHF error, by search: 0.06250 eV at t = 0.2165 eV
At t = 0.05 eV: singlet-triplet gap exact 19.26 meV, UHF 10.00 meV, projected 19.23 meV
Leading-order gap 4t^2/U = 20.00 meV
kT at 300 K = 25.85 meV; triplet population 0.588
Rough on-site repulsion 0.70 eV, relative permittivity 11.7
t = 1.00 eV: V = 0.326 eV, net U = 0.374 eV, gap 1821.61 meV (fixed U: 1765.56 meV)
t = 0.25 eV: V = 0.221 eV, net U = 0.479 eV, gap 314.77 meV (fixed U: 309.02 meV)
t = 0.05 eV: V = 0.160 eV, net U = 0.540 eV, gap 17.94 meV (fixed U: 19.26 meV)
t = 0.02 eV: V = 0.139 eV, net U = 0.561 eV, gap 2.84 meV (fixed U: 3.18 meV)
Overlap 0.65 at bond length (rough), 0.0108 at t = 0.05 eV
Exchange shift 2K at t = 0.05 eV: screened 0.16 meV, unscreened 1.92 meV
Site offset 0.10 eV changes the gap at t = 0.05 eV to 19.97 meV
Lattice pairing, rough stiffness 500 eV/nm^2:
t = 1.00 eV: approach 0.04249 nm, energy gain 317.51 meV
t = 0.25 eV: approach 0.00736 nm, energy gain 12.65 meV
t = 0.05 eV: approach 0.00058 nm, energy gain 0.08 meV
Rough band gap 1.12 eV: splitting 2t exceeds it for t > 0.56 eV
ALL CHECKS PASSED
```
